**Lateral carrier supply to a MOS gate without minority generation**

The program evaluates $Y_G=j\omega A(C_{gg}-c_m^2/c_i)+(c_m/c_i)^2Y_iY_o/(Y_i+Y_o)$ for a circular gate of area $A$ inside a wider inversion layer. Here $C_{gg}$, $c_m$ and $c_i$ are the gate, mutual and layer capacitances per area, and $Y_i$ and $Y_o$ are the edge admittances of the gated disc and the outer annulus. It asserts that the Bessel solution agrees with a finite-volume solution to within $10^{-3}$; the largest relative difference found is $2.6\times10^{-6}$. It also asserts the strong-inversion capacitances, the low- and high-frequency limits, the dependence on gate radius, and the bound on Shockley–Read–Hall conductance for four sets of trap parameters. For rough 4H-SiC parameters, the outer layer raises the 1 MHz capacitance from 18.9 to 27.4 nF/cm² with no generation. Imitating this rise by generation would take 0.27 S/cm², about $10^9$ times the bulk Shockley–Read–Hall conductance available after 100 s in the dark.

## Numerical verification

```python
"""Lateral carrier supply to a MOS gate, without minority generation.

Result under test, for a disc gate of radius a and area A:
  Y = j*w*A*(Cgg - cm**2/ci) + (cm/ci)**2 * Yi*Yo/(Yi+Yo).
Cgg, cm, ci: gate, mutual and layer capacitances per area under the gate.
Yi, Yo: edge admittances of the gated disc and the ungated annulus.
VF: forward split of the electron and hole quasi-Fermi levels.
Lengths are in cm and capacitances per area in F/cm2 inside the program.
Material parameters are rough values in the regime of p-type 4H-SiC.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import iv, ive, kv

q = const.e
T = 300.0
VT = const.k * T / q
eps0 = const.epsilon_0 / 100
eps_s, eps_ox = 9.7 * eps0, 3.9 * eps0
NA, NF = 1e16, 2e12
tox = 50e-7
Cox = eps_ox / tox
mobility = 20.0
gap = 3.26
Nc300, Nv300 = 1.7e19, 2.5e19
radius, outer_radius = 100e-4, 2000e-4
drive_op, freq_op = 8.0, 1e6
dark_time, lifetime = 100.0, 1e-6


def intrinsic_density(temp):
    thermal = const.k * temp / q
    return (np.sqrt(Nc300 * Nv300) * (temp / 300)**1.5
            * np.exp(-gap / (2 * thermal)))


ni = intrinsic_density(T)
GL_X, GL_W = np.polynomial.legendre.leggauss(160)
GL_X4, GL_W4 = np.polynomial.legendre.leggauss(400)


def total_charge(psi, VF):
    """Minus the semiconductor charge, from the first Poisson integral."""
    u = psi / VT
    nb = ni**2 / NA * np.exp(VF / VT)
    bracket = NA * (np.exp(-u) + u - 1) + nb * (np.exp(u) - 1)
    return np.sign(psi) * np.sqrt(
        np.maximum(2 * eps_s * q * VT * bracket, 0))


def electron_charge(psi, VF):
    """Direct integral of the electron density over depth."""
    us = psi / VT
    if us <= 0.5:
        return 0.0
    low = max(0.5, us - 40)
    u = low + (us - low) * (GL_X + 1) / 2
    weight = GL_W * (us - low) / 2
    density = ni**2 / NA * np.exp(VF / VT + u)
    field = total_charge(VT * u, VF) / eps_s
    return q * VT * np.sum(weight * density / field)


def surface(drive, VF, ctrap=0.0, ref=0.0):
    """Band bending, surface charge, layer charge, mobile charge.

    drive=None means the ungated surface, fixed by the interface charge.
    """
    def mismatch(psi):
        charge = total_charge(psi, VF) + ctrap * (psi + VF - ref)
        if drive is None:
            return (charge - q * NF) / Cox
        return psi + charge / Cox - drive
    psi = brentq(mismatch, -0.6, 3.4, xtol=1e-14, rtol=1e-15)
    trapped = ctrap * (psi + VF - ref)
    mobile = electron_charge(psi, VF)
    return psi, total_charge(psi, VF) + trapped, mobile + trapped, mobile


STEP = 2e-4


def gate_elements(drive, VF, mob=mobility, ctrap=0.0):
    """Cgg, cm, ci and sheet resistance, by finite differences."""
    base = surface(drive, VF)
    ref = base[0] + VF
    up = surface(drive + STEP, VF, ctrap, ref)
    down = surface(drive - STEP, VF, ctrap, ref)
    more = surface(drive, VF + STEP, ctrap, ref)
    less = surface(drive, VF - STEP, ctrap, ref)
    Cgg = (up[1] - down[1]) / (2 * STEP)
    cm = (up[2] - down[2]) / (2 * STEP)
    ci = (more[2] - less[2]) / (2 * STEP)
    cm_reverse = (more[1] - less[1]) / (2 * STEP)
    Ri = 1 / (mob * base[3]) if base[3] > 0 else np.inf
    return Cgg, cm, ci, Ri, cm_reverse


def outer_elements(VF, mob=mobility, ctrap=0.0):
    base = surface(None, VF)
    ref = base[0] + VF
    more = surface(None, VF + STEP, ctrap, ref)
    less = surface(None, VF - STEP, ctrap, ref)
    return (more[2] - less[2]) / (2 * STEP), 1 / (mob * base[3])


def lateral_admittance(freq, gate, outer, a=radius, b=outer_radius):
    """Supply term of the gate admittance, per gate area."""
    w = 2 * np.pi * freq
    _, cm, ci, Ri, _ = gate
    co, Ro = outer
    z = a * np.sqrt(1j * w * ci * Ri)
    ratio = ive(1, z) / ive(0, z) if abs(z) < 300 else 1 - 0.5 / z
    Yi = 2 * np.pi * z * ratio / Ri
    za = a * np.sqrt(1j * w * co * Ro)
    zb = za * b / a
    mix = kv(1, zb) / iv(1, zb)
    Yo = (2 * np.pi * za / Ro * (kv(1, za) - iv(1, za) * mix)
          / (kv(0, za) + iv(0, za) * mix))
    return (cm / ci)**2 * Yi * Yo / (Yi + Yo) / (np.pi * a**2)


def isolated_cap(gate):
    Cgg, cm, ci = gate[:3]
    return Cgg - cm**2 / ci if ci > 0 else Cgg


def lateral_rise(freq, gate, outer, a=radius):
    if gate[2] <= 0:
        return 0.0
    return lateral_admittance(freq, gate, outer, a).imag / (2*np.pi*freq)


def finite_volume_admittance(freq, gate, outer, a, b):
    """Gate admittance per area from a discretised radial layer."""
    w = 2 * np.pi * freq
    Cgg, cm, ci, Ri, _ = gate
    co, Ro = outer
    inside_edges = np.linspace(0, a, 801)
    outside_edges = a + (b - a) * np.linspace(0, 1, 1201)**2
    edges = np.concatenate([inside_edges, outside_edges[1:]])
    centre = (edges[1:] + edges[:-1]) / 2
    area = np.pi * (edges[1:]**2 - edges[:-1]**2)
    inside = centre < a
    sheet = np.where(inside, Ri, Ro)
    face = edges[1:-1]
    resistance = (sheet[:-1] * np.log(face / centre[:-1])
                  + sheet[1:] * np.log(centre[1:] / face)) / (2*np.pi)
    link = 1 / resistance
    matrix = np.zeros((3, len(centre)), complex)
    matrix[0, 1:] = link
    matrix[2, :-1] = link
    matrix[1] = -1j * w * area * np.where(inside, ci, co)
    matrix[1, :-1] -= link
    matrix[1, 1:] -= link
    source = -1j * w * area * np.where(inside, cm, 0)
    v = solve_banded((1, 1), matrix, source)
    charge = np.sum(area[inside] * (Cgg - cm * v[inside]))
    return 1j * w * charge / (np.pi * a**2)


def generation_admittance(freq, gate, G):
    """Uniform generation, solved directly at the layer node."""
    w = 2 * np.pi * freq
    Cgg, cm, ci = gate[:3]
    v = 1j * w * cm / (1j * w * ci + G)
    return 1j * w * (Cgg - cm * v)


def srh_current(psi, VF, tn=lifetime, tp=lifetime, trap=0.0):
    """Net recombination current density and integration width."""
    us = psi / VT
    u = 0.5 + (us - 0.5) * (GL_X4 + 1) / 2
    weight = GL_W4 * (us - 0.5) / 2
    n = ni**2 / NA * np.exp(VF / VT + u)
    p = NA * np.exp(-u)
    n1, p1 = ni * np.exp(trap / VT), ni * np.exp(-trap / VT)
    rate = ni**2 * np.expm1(VF / VT) / (tp * (n + n1) + tn * (p + p1))
    dx = VT * weight / (total_charge(VT * u, VF) / eps_s)
    return q * np.sum(rate * dx), np.sum(dx)


# Dark decay of the light-filled outer layer
splits = np.linspace(2.4, 1.2, 241)
layer_q, loss = [], []
for split in splits:
    state = surface(None, split)
    layer_q.append(state[3])
    loss.append(srh_current(state[0], split)[0])
layer_q, loss = np.array(layer_q), np.array(loss)
pieces = (layer_q[:-1] - layer_q[1:]) * (1/loss[:-1] + 1/loss[1:]) / 2
elapsed = np.cumsum(pieces)
assert elapsed[0] < dark_time < elapsed[-1]
VF = float(np.interp(np.log(dark_time), np.log(elapsed), splits[1:]))
J_up = srh_current(surface(None, VF + 1e-3)[0], VF + 1e-3)[0]
J_down = srh_current(surface(None, VF - 1e-3)[0], VF - 1e-3)[0]
G_outer = (J_up - J_down) / 2e-3

gate = gate_elements(drive_op, VF)
outer = outer_elements(VF)
Cgg, cm, ci, Ri, cm_reverse = gate
co, Ro = outer
alpha = cm / ci
decay_product = G_outer * dark_time / co
assert abs(decay_product - 1) < 0.08  # slow prefactors are neglected

# Capacitance elements against the depletion-layer formulas
psi_g, Q_g, Qn_g, _ = surface(drive_op, VF)
psi_o, Q_o, Qn_o, _ = surface(None, VF)
W_g, W_o = (Q_g - Qn_g) / (q * NA), (Q_o - Qn_o) / (q * NA)
CD_g, CD_o = eps_s / W_g, eps_s / W_o
C_iso = isolated_cap(gate)
assert abs(cm_reverse / cm - 1) < 1e-3
assert abs(cm / Cox - 1) < 0.04
assert abs(ci / (Cox + CD_g) - 1) < 0.04
assert abs(co / CD_o - 1) < 0.04
assert abs(C_iso / (Cox * CD_g / (Cox + CD_g)) - 1) < 0.04

# Bessel solution against the discretised layer
worst = 0.0
for freq in (1e4, 1e5, 1e6, 1e7):
    formula = (2j * np.pi * freq * C_iso
               + lateral_admittance(freq, gate, outer))
    direct = finite_volume_admittance(
        freq, gate, outer, radius, outer_radius)
    worst = max(worst, abs(formula / direct - 1))
assert worst < 1e-3

# Low- and high-frequency limits, and radius dependence
area_ratio = (outer_radius / radius)**2 - 1
low_limit = alpha**2 * ci * co * area_ratio / (ci + co * area_ratio)
assert abs(lateral_rise(1.0, gate, outer) / low_limit - 1) < 1e-3
gi, go = np.sqrt(ci / Ri), np.sqrt(co / Ro)
g_pair = gi * go / (gi + go)
high_limit = (np.sqrt(2) * alpha**2 * g_pair
              / (radius * np.sqrt(2 * np.pi * 1e8)))
assert abs(lateral_rise(1e8, gate, outer) / high_limit - 1) < 0.02
slope_lat = np.log2(lateral_rise(1e8, gate, outer)
                    / lateral_rise(5e7, gate, outer))
assert abs(slope_lat + 0.5) < 0.02
rise_200 = lateral_rise(freq_op, gate, outer, 200e-4)
rise_400 = lateral_rise(freq_op, gate, outer, 400e-4)
assert abs(rise_200 / rise_400 - 2) < 0.1

# Generation conductance that imitates the rise at one frequency
w_op = 2 * np.pi * freq_op
rise = lateral_rise(freq_op, gate, outer)
G_need = w_op * ci / np.sqrt(alpha**2 * ci / rise - 1)
Y_gen = generation_admittance(freq_op, gate, G_need)
assert abs(Y_gen.imag / w_op / (C_iso + rise) - 1) < 1e-9
gen_rise = [generation_admittance(f, gate, G_need).imag
            / (2 * np.pi * f) - C_iso for f in (5e7, 1e8)]
slope_gen = np.log2(gen_rise[1] / gen_rise[0])
assert abs(slope_gen + 2) < 0.02
Y_lat = lateral_admittance(freq_op, gate, outer)

# Available generation, during decay and after complete relaxation
J_plus = srh_current(surface(drive_op, VF + 1e-3)[0], VF + 1e-3)[0]
J_minus = srh_current(surface(drive_op, VF - 1e-3)[0], VF - 1e-3)[0]
G_gate = (J_plus - J_minus) / 2e-3
assert 0 < G_gate < ci / dark_time
psi_eq = surface(drive_op, 0.0)[0]
W_eq = srh_current(psi_eq, 0.0)[1]
for tn, tp, trap in ((1e-6, 1e-6, 0), (1e-7, 1e-5, 0.3),
                     (1e-5, 1e-7, -0.3), (1e-6, 1e-8, 0.8)):
    G_eq = (srh_current(psi_eq, 1e-4, tn, tp, trap)[0]
            - srh_current(psi_eq, -1e-4, tn, tp, trap)[0]) / 2e-4
    bound = q * ni * W_eq / (4 * VT * np.sqrt(tn * tp))
    assert 0 < G_eq <= bound
tau_need = q * ni * W_eq / (4 * VT * G_need)

# Capacitance-voltage curve with and without the outer layer
sweep = np.arange(0.5, 8.01, 0.25)
sweep_gates = [gate_elements(v, VF) for v in sweep]
curve_iso = np.array([isolated_cap(g) for g in sweep_gates])
curve_lat = curve_iso + np.array(
    [lateral_rise(freq_op, g, outer) for g in sweep_gates])
lowest = int(np.argmin(curve_lat))
assert 0 < lowest < len(sweep) - 1
assert curve_lat[-1] > 1.2 * curve_lat[lowest]
assert curve_iso[-1] < 1.03 * curve_iso.min()

# Sizes of effects left out of the main example
gate_relaxed = gate_elements(drive_op, 0.0)
rise_relaxed = lateral_rise(freq_op, gate_relaxed, outer_elements(0.0))
rise_slow = lateral_rise(freq_op, gate_elements(drive_op, VF, 5.0),
                         outer_elements(VF, 5.0))
trap_cap = q * 1e13
gate_trap = gate_elements(drive_op, VF, ctrap=trap_cap)
rise_trap = lateral_rise(freq_op, gate_trap,
                         outer_elements(VF, ctrap=trap_cap))
states_2d = (3 * 0.42 * const.m_e * const.k * T
             / (np.pi * const.hbar**2) * 1e-4)
K_acc = Nv300 / 4 * np.exp(-0.20 / VT)
holes = (-K_acc + np.sqrt(K_acc**2 + 4 * K_acc * NA)) / 2
epi_ratio = 10e-4 / (q * holes * 100) * w_op * (C_iso + rise)
oxide_field = (Q_g - q * NF) / eps_ox / 1e6
VT_hot = const.k * 573 / q
G_hot = q * intrinsic_density(573) * W_eq / (4 * VT_hot * lifetime)

nF = 1e9
print(f"Acceptors {NA:.1e} cm^-3; interface charge {NF:.1e} cm^-2")
print(f"Oxide {tox*1e7:.0f} nm; mobility {mobility:.0f} cm2/Vs; T {T:.0f} K")
print(f"Gate radius {radius*1e4:.0f} um; outer {outer_radius*1e4:.0f} um")
print(f"Gap {gap:.2f} eV; intrinsic density {ni:.2e} cm^-3")
print(f"Dark time {dark_time:.0f} s; assumed lifetime {lifetime:.1e} s")
print(f"Remaining quasi-Fermi split (coarse grid) {VF:.3f} V")
print(f"Decay check G*t/c {decay_product:.3f} (dimensionless)")
print(f"Operating drive {drive_op:.1f} V; frequency {freq_op/1e6:.1f} MHz")
print(f"Band bending: gate {psi_g:.3f} V; outside {psi_o:.3f} V")
print(f"Depletion width: gate {W_g*1e7:.1f} nm; outside {W_o*1e7:.1f} nm")
print(f"Electrons: gate {Qn_g/q:.3e}; outside {Qn_o/q:.3e} cm^-2")
print(f"Sheet resistance: gate {Ri/1e3:.1f}; outside {Ro/1e3:.1f} kohm/sq")
print(f"Cox {Cox*nF:.2f}; CD gate {CD_g*nF:.2f}; outside {CD_o*nF:.2f} nF/cm2")
print(f"Cgg {Cgg*nF:.2f}; cm {cm*nF:.2f}; ci {ci*nF:.2f} nF/cm2")
print(f"co {co*nF:.2f} nF/cm2; alpha {alpha:.4f}")
for name, c, R in (("gate", ci, Ri), ("outside", co, Ro)):
    print(f"Length sqrt(2/(w*R*c)) {name} "
          f"{np.sqrt(2/(w_op*R*c))*1e4:.1f} um")
print(f"Largest Bessel/finite-volume difference {worst:.1e} (relative)")
print("C-V at 1 MHz: drive V, isolated nF/cm2, with outer layer nF/cm2")
for v in (-4.0, 0.5, 1.0, 1.5, 2.0, 3.0, 5.0, 8.0):
    g = gate_elements(v, VF)
    c0 = isolated_cap(g)
    print(f"  {v:5.1f}  {c0*nF:7.2f}  "
          f"{(c0+lateral_rise(freq_op, g, outer))*nF:7.2f}")
print(f"Lowest point of coarse sweep {curve_lat[lowest]*nF:.2f} nF/cm2 "
      f"at {sweep[lowest]:.2f} V")
print(f"Rise at operating point {rise*nF:.2f} nF/cm2; "
      f"{100*rise/C_iso:.1f} % of isolated C")
print(f"Generation conductance to imitate it {G_need:.3e} S/cm2")
print("Frequency kHz, lateral C nF/cm2, generation C nF/cm2")
for f in (1e4, 1e5, 1e6, 1e7):
    c_gen = generation_admittance(f, gate, G_need).imag / (2*np.pi*f)
    print(f"  {f/1e3:7.0f}  {(C_iso+lateral_rise(f, gate, outer))*nF:7.2f}"
          f"  {c_gen*nF:7.2f}")
print(f"High-frequency slopes: lateral {slope_lat:.3f}; "
      f"generation {slope_gen:.3f}")
print(f"Lateral rise, radius 200 um {rise_200*nF:.2f}; "
      f"400 um {rise_400*nF:.2f} nF/cm2")
print(f"Conductance at 1 MHz: lateral {Y_lat.real:.4f}; "
      f"generation {Y_gen.real:.4f} S/cm2")
print(f"Available bulk SRH conductance after dark time {G_gate:.2e} S/cm2")
print(f"Estimate ci/t {ci/dark_time:.2e} S/cm2")
print(f"Relaxed layer: lifetime needed below {tau_need:.2e} s")
print(f"Rise if VF=0: {rise_relaxed*nF:.2f} nF/cm2")
print(f"Rise if mobility is 5 cm2/Vs: {rise_slow*nF:.2f} nF/cm2")
print(f"Rise with fast traps 1e13 /eV/cm2: {rise_trap*nF:.2f} nF/cm2")
print(f"Gate electrons/thermal 2D states {Qn_g/q/states_2d:.3f}")
print(f"Ionised acceptors in neutral bulk {100*holes/NA:.1f} %; "
      f"Fermi shift {VT*np.log(NA/holes)*1e3:.1f} meV")
print(f"10 um epilayer resistance/gate reactance {epi_ratio:.4f}")
print(f"Fields: oxide {oxide_field:.3f}; "
      f"semiconductor {Q_g/eps_s/1e6:.3f} MV/cm")
print(f"573 K relaxed bulk SRH upper bound {G_hot:.2e} S/cm2")
print("ALL CHECKS PASSED")
```

It prints:

```
Acceptors 1.0e+16 cm^-3; interface charge 2.0e+12 cm^-2
Oxide 50 nm; mobility 20 cm2/Vs; T 300 K
Gate radius 100 um; outer 2000 um
Gap 3.26 eV; intrinsic density 8.54e-09 cm^-3
Dark time 100 s; assumed lifetime 1.0e-06 s
Remaining quasi-Fermi split (coarse grid) 1.905 V
Decay check G*t/c 1.027 (dimensionless)
Operating drive 8.0 V; frequency 1.0 MHz
Band bending: gate 1.169 V; outside 1.148 V
Depletion width: gate 337.1 nm; outside 336.7 nm
Electrons: gate 2.608e+12; outside 1.663e+12 cm^-2
Sheet resistance: gate 119.7; outside 187.6 kohm/sq
Cox 69.06; CD gate 25.48; outside 25.51 nF/cm2
Cgg 68.54; cm 68.51; ci 94.56 nF/cm2
co 26.06 nF/cm2; alpha 0.7246
Length sqrt(2/(w*R*c)) gate 53.0 um
Length sqrt(2/(w*R*c)) outside 80.7 um
Largest Bessel/finite-volume difference 2.6e-06 (relative)
C-V at 1 MHz: drive V, isolated nF/cm2, with outer layer nF/cm2
   -4.0    68.15    68.15
    0.5    33.34    33.34
    1.0    24.80    24.80
    1.5    20.62    20.62
    2.0    18.99    22.12
    3.0    18.87    24.59
    5.0    18.88    26.18
    8.0    18.89    27.44
Lowest point of coarse sweep 20.25 nF/cm2 at 1.75 V
Rise at operating point 8.54 nF/cm2; 45.2 % of isolated C
Generation conductance to imitate it 2.709e-01 S/cm2
Frequency kHz, lateral C nF/cm2, generation C nF/cm2
       10    66.14    68.51
      100    49.90    66.26
     1000    27.44    27.44
    10000    21.37    19.00
High-frequency slopes: lateral -0.501; generation -2.000
Lateral rise, radius 200 um 3.96; 400 um 1.95 nF/cm2
Conductance at 1 MHz: lateral 0.0558; generation 0.1177 S/cm2
Available bulk SRH conductance after dark time 2.68e-10 S/cm2
Estimate ci/t 9.46e-10 S/cm2
Relaxed layer: lifetime needed below 2.80e-30 s
Rise if VF=0: 7.65 nF/cm2
Rise if mobility is 5 cm2/Vs: 3.96 nF/cm2
Rise with fast traps 1e13 /eV/cm2: 8.55 nF/cm2
Gate electrons/thermal 2D states 0.192
Ionised acceptors in neutral bulk 40.3 %; Fermi shift 23.5 meV
10 um epilayer resistance/gate reactance 0.0027
Fields: oxide 0.438; semiconductor 0.549 MV/cm
573 K relaxed bulk SRH upper bound 1.17e-11 S/cm2
ALL CHECKS PASSED
```
